# Comment on Using the Pauli Mass-Velocity and Darwin Terms Self-Consistently: a program that tests the result

```python
"""
Result under test: the Pauli Hamiltonian (Hartree atomic units)
    h = p^2/2 - Z/r - p^4/(8 c^2) + (pi Z/(2 c^2)) delta(r)
has no lowest energy. A normalized Gaussian (2 alpha/pi)^(3/4) exp(-alpha r^2)
has an energy that falls as -15 alpha^2/(8 c^2) for growing exponent alpha.
Z: nuclear charge, c: speed of light, p: momentum, r: distance to the nucleus.
Self-consistent test: Be atom, restricted Hartree-Fock, s Gaussians only.
The two-electron Darwin, spin-orbit and Breit terms are left out.
"""
import numpy as np
import sympy as sp
from scipy.constants import fine_structure
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import chi
from pyscf import gto

c = 1.0 / fine_structure
Z = 4


def gaussian_terms(alpha):
    """Kinetic, nuclear, mass-velocity and Darwin energies of one Gaussian."""
    return np.array([1.5 * alpha,
                     -2 * Z * np.sqrt(2 * alpha / np.pi),
                     -15 * alpha**2 / (8 * c**2),
                     Z * np.sqrt(2 / np.pi) * alpha**1.5 / c**2])


def pauli_energy(alpha):
    return gaussian_terms(alpha).sum()


# ---- averages from their definitions, by symbolic integration ----
r, a_sym, z_sym, x_sym = sp.symbols("r a z x", positive=True)


def laplacian(f):
    return sp.diff(r**2 * sp.diff(f, r), r) / r**2


def definition_terms(psi, charge):
    """Same four energies; the last two are returned times c^2."""
    def integral(f):
        return sp.integrate(sp.expand(sp.simplify(4 * sp.pi * r**2 * f)),
                            (r, 0, sp.oo))
    return [integral(sp.diff(psi, r)**2) / 2,
            integral(-charge / r * psi**2),
            -integral(laplacian(psi)**2) / 8,
            integral(-charge / r * laplacian(psi**2)) / 8]


gauss = (2 * a_sym / sp.pi)**sp.Rational(3, 4) * sp.exp(-a_sym * r**2)
symbolic = definition_terms(gauss, z_sym)
for alpha in (0.7, 530.0):
    values = np.array([float(t.subs({a_sym: alpha, z_sym: Z}).evalf())
                       for t in symbolic])
    values[2:] /= c**2
    assert np.allclose(values, gaussian_terms(alpha), rtol=1e-9, atol=0)

# ---- first order is sound: hydrogenic 1s against the Dirac energy ----
one_s = sp.sqrt(z_sym**3 / sp.pi) * sp.exp(-z_sym * r)
s_terms = [sp.simplify(t) for t in definition_terms(one_s, z_sym)]
# Dirac 1s energy (sqrt(1 - x z^2) - 1)/x with x = 1/c^2
dirac = sp.series(sp.sqrt(1 - x_sym * z_sym**2), x_sym, 0, 3).removeO()
dirac_correction = sp.expand(dirac).coeff(x_sym, 2)
assert sp.simplify(s_terms[2] + s_terms[3] - dirac_correction) == 0
mv_1s = float(s_terms[2].subs(z_sym, Z)) / c**2
darwin_1s = float(s_terms[3].subs(z_sym, Z)) / c**2


# ---- untruncated kinetic energy of the Gaussian, in momentum space ----
def root_energy(alpha):
    def integrand(t):
        p2 = alpha * t * t
        kinetic = p2 / (1 + np.sqrt(1 + p2 / c**2))
        return np.sqrt(2 / np.pi) * t * t * np.exp(-t * t / 2) * kinetic
    value = quad(integrand, 0, 14, epsabs=0, epsrel=1e-11, limit=200)[0]
    return value + gaussian_terms(alpha)[1]


# at small exponent the two differ by the next term of the series, p^6/(16 c^4)
small = 10.0
truncated = gaussian_terms(small)[:3].sum()
next_term = 105 * small**3 / (16 * c**4)
assert abs((root_energy(small) - truncated) / next_term - 1) < 0.05
# at huge exponent the root energy rises
huge = 1e8
rise = 2 * (c - Z) * np.sqrt(2 * huge / np.pi) - c**2
assert abs(root_energy(huge) / rise - 1) < 1e-3
scan = np.logspace(-2, 8, 101)
root_scan = np.array([root_energy(a) for a in scan])
assert 1 < scan[root_scan.argmin()] < 10

# ---- minimum, barrier and collapse threshold of the single Gaussian ----
low = minimize_scalar(lambda u: pauli_energy(np.exp(u)),
                      bounds=(np.log(0.1), np.log(100)), method="bounded",
                      options={"xatol": 1e-9})
top = minimize_scalar(lambda u: -pauli_energy(np.exp(u)),
                      bounds=(np.log(100), np.log(1e5)), method="bounded",
                      options={"xatol": 1e-9})
alpha_min, e_min = np.exp(low.x), low.fun
alpha_top, e_top = np.exp(top.x), -top.fun
alpha_fall = brentq(lambda a: pauli_energy(a) - e_min, alpha_top, 1e5)
assert abs(alpha_top / (2 * c**2 / 5) - 1) < 0.05
assert abs(alpha_fall / (4 * c**2 / 5) - 1) < 0.05


# ---- Be atom in a basis of s Gaussians ----
def p4_factor(a, b):
    """Ratio of <a|p^4|b> to <a|b> for s Gaussians of exponents a and b."""
    return 60 * (a * b / (a + b))**2


def momentum_gaussian(p, a):
    return (2 * np.pi * a)**-0.75 * np.exp(-p * p / (4 * a))


def momentum_moment(power, a, b):
    return quad(lambda p: 4 * np.pi * p**(2 + power) * momentum_gaussian(p, a)
                * momentum_gaussian(p, b), 0, 40, epsrel=1e-11, limit=200)[0]


ratio = momentum_moment(4, 1.0, 3.0) / momentum_moment(0, 1.0, 3.0)
assert abs(ratio / p4_factor(1.0, 3.0) - 1) < 1e-8


def be_integrals(exponents):
    shells = [[0, [float(a), 1.0]] for a in exponents]
    mol = gto.M(atom="Be 0 0 0", basis={"Be": shells}, verbose=0)
    a = np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])
    overlap = mol.intor("int1e_ovlp")
    at_nucleus = (2 * a / np.pi)**0.75
    return {"S": overlap, "T": mol.intor("int1e_kin"),
            "V": mol.intor("int1e_nuc"), "eri": mol.intor("int2e"),
            "MV": -p4_factor(a[:, None], a[None, :]) * overlap / (8 * c**2),
            "D": np.pi * Z / (2 * c**2) * np.outer(at_nucleus, at_nucleus)}


def repulsion_matrix(density, eri):
    coulomb = np.einsum("ijkl,kl->ij", eri, density)
    exchange = np.einsum("ikjl,kl->ij", eri, density)
    return coulomb - exchange / 2


def energy_parts(density, m):
    """Kinetic, all Coulomb, mass-velocity and Darwin energies."""
    coulombic = m["V"] + repulsion_matrix(density, m["eri"]) / 2
    return np.array([np.sum(density * f)
                     for f in (m["T"], coulombic, m["MV"], m["D"])])


def hartree_fock(m, with_pauli, density):
    core = m["T"] + m["V"]
    if with_pauli:
        core = core + m["MV"] + m["D"]
    n_parts = 4 if with_pauli else 2
    for _ in range(800):
        fock = core + repulsion_matrix(density, m["eri"])
        orbitals = eigh(fock, m["S"])[1]
        new = 2 * orbitals[:, :2] @ orbitals[:, :2].T
        change = np.abs(new - density).max()
        if change < 1e-6:
            energy = energy_parts(new, m)[:n_parts].sum()
            lowest = orbitals[:, 0]
            p_rms = np.sqrt(2 * lowest @ m["T"] @ lowest)
            return energy, new, p_rms
        density = (density + new) / 2
    raise AssertionError("self-consistent iteration did not converge")


smallest, step = 0.05, 3.0
rows = []
for size in range(9, 15):
    exponents = smallest * step**np.arange(size)
    m = be_integrals(exponents)
    e_nr, d_nr, _ = hartree_fock(m, False, np.zeros((size, size)))
    first_order = energy_parts(d_nr, m)[2:].sum()
    e_pauli, _, p_rms = hartree_fock(m, True, d_nr)
    rows.append((size, exponents[-1], e_nr, first_order, e_pauli - e_nr,
                 p_rms / c))
    if size == 9:
        compact_exponents, compact_density = exponents, d_nr
        parts = energy_parts(d_nr, m)

first, last = rows[0], rows[-1]
assert abs(first[4] - first[3]) < 0.1 * abs(first[3])   # small basis: harmless
assert last[4] < -1e5 and last[5] > 2                   # steep basis: collapse
assert abs(last[2] - first[2]) < 0.02                   # nonrelativistic: stable
assert abs(last[3] / rows[3][3] - 1) < 0.05             # first order: stable

# ---- compress the whole Be determinant by a factor lam ----
scaled = []
for lam in (1.0, 10.0, 30.0, 100.0):
    m = be_integrals(compact_exponents * lam**2)
    direct = energy_parts(compact_density, m)
    law = parts * np.array([lam**2, lam, lam**4, lam**3])
    assert np.allclose(direct, law, rtol=1e-7, atol=0)
    scaled.append((lam, direct.sum()))
assert scaled[-1][1] < -1e5

# ---- printed numbers ----
print(f"speed of light c = {c:.6f} a.u.;  c^2 = {c**2:.3f} a.u.")
print(f"nuclear charge Z = {Z}")
print("One electron, one Gaussian; energies in hartree, alpha in bohr^-2")
print("alpha | kinetic | nuclear | mass-velocity | Darwin | Pauli total")
table = (1.0, 10.0, 1e3, 1e4, 2e4, 1e5, 1e6)
for alpha in table:
    t = gaussian_terms(alpha)
    print(f"{alpha:9.0f} | {t[0]:.4f} | {t[1]:.4f} | {t[2]:.6f} | "
          f"{t[3]:.6f} | {t.sum():.4f}")
print("alpha | total with full square root (hartree) | probability p > 2c")
for alpha in table:
    print(f"{alpha:9.0f} | {root_energy(alpha):.4f} | "
          f"{chi.sf(2 * c / np.sqrt(alpha), 3):.3e}")
print(f"local minimum: alpha = {alpha_min:.4f} bohr^-2, E = {e_min:.5f} hartree")
print(f"barrier top: alpha = {alpha_top:.1f} bohr^-2, E = {e_top:.1f} hartree")
print(f"estimate 2c^2/5 = {2 * c**2 / 5:.1f} bohr^-2")
print(f"falls below minimum at alpha = {alpha_fall:.1f} bohr^-2")
print(f"estimate 4c^2/5 = {4 * c**2 / 5:.1f} bohr^-2")
print(f"hydrogenic 1s, Z = {Z}: mass-velocity = {mv_1s:.6f} hartree")
print(f"hydrogenic 1s, Z = {Z}: Darwin = {darwin_1s:.6f} hartree")
print(f"hydrogenic 1s, Z = {Z}: sum = {mv_1s + darwin_1s:.6f} hartree")
print(f"Be Hartree-Fock, s exponents {smallest} * {step:.0f}^k bohr^-2")
print("functions | top exponent (bohr^-2) | E nonrel (hartree) | first-order"
      " Pauli (hartree) | SCF Pauli minus nonrel (hartree) | p_rms/c lowest")
for size, steep, e_nr, e1, shift, p_over_c in rows:
    print(f"{size:2d} | {steep:.1f} | {e_nr:.5f} | {e1:.6f} | "
          f"{shift:.6f} | {p_over_c:.4f}")
print("Be determinant of the 9-function basis, parts in hartree:")
print(f"kinetic T = {parts[0]:.5f}, Coulomb W = {parts[1]:.5f}")
print(f"mass-velocity -M = {parts[2]:.6f}, Darwin D = {parts[3]:.6f}")
for lam, energy in scaled:
    print(f"compressed by {lam:.0f}: Pauli energy = {energy:.3f} hartree")
print("done: every assertion held")
```

Running it gives:

```
speed of light c = 137.035999 a.u.;  c^2 = 18778.865 a.u.
nuclear charge Z = 4
One electron, one Gaussian; energies in hartree, alpha in bohr^-2
alpha | kinetic | nuclear | mass-velocity | Darwin | Pauli total
        1 | 1.5000 | -6.3831 | -0.000100 | 0.000170 | -4.8830
       10 | 15.0000 | -20.1851 | -0.009985 | 0.005374 | -5.1897
     1000 | 1500.0000 | -201.8506 | -99.846290 | 5.374409 | 1203.6775
    10000 | 15000.0000 | -638.3076 | -9984.628959 | 169.953734 | 4547.0171
    20000 | 30000.0000 | -902.7033 | -39938.515836 | 480.701752 | -10360.5174
   100000 | 150000.0000 | -2018.5060 | -998462.895894 | 5374.408970 | -845106.9929
  1000000 | 1500000.0000 | -6383.0765 | -99846289.589430 | 169953.734223 | -98182718.9317
alpha | total with full square root (hartree) | probability p > 2c
        1 | -4.8832 | 0.000e+00
       10 | -5.1950 | 0.000e+00
     1000 | 1212.8771 | 3.423e-16
    10000 | 10037.2399 | 5.726e-02
    20000 | 17180.2013 | 2.891e-01
   100000 | 51384.9378 | 8.611e-01
  1000000 | 194530.4462 | 9.946e-01
local minimum: alpha = 4.5293 bohr^-2, E = -6.79102 hartree
barrier top: alpha = 7436.3 bohr^-2, E = 5191.6 hartree
estimate 2c^2/5 = 7511.5 bohr^-2
falls below minimum at alpha = 14707.0 bohr^-2
estimate 4c^2/5 = 15023.1 bohr^-2
hydrogenic 1s, Z = 4: mass-velocity = -0.008520 hartree
hydrogenic 1s, Z = 4: Darwin = 0.006816 hartree
hydrogenic 1s, Z = 4: sum = -0.001704 hartree
Be Hartree-Fock, s exponents 0.05 * 3^k bohr^-2
functions | top exponent (bohr^-2) | E nonrel (hartree) | first-order Pauli (hartree) | SCF Pauli minus nonrel (hartree) | p_rms/c lowest
 9 | 328.1 | -14.56640 | -0.002341 | -0.002369 | 0.0269
10 | 984.2 | -14.57131 | -0.002436 | -0.002488 | 0.0269
11 | 2952.5 | -14.57230 | -0.002478 | -0.002580 | 0.0269
12 | 8857.4 | -14.57249 | -0.002497 | -0.003097 | 0.0269
13 | 26572.1 | -14.57252 | -0.002507 | -252521.821204 | 2.9082
14 | 79716.2 | -14.57253 | -0.002511 | -3441182.447728 | 5.0443
Be determinant of the 9-function basis, parts in hartree:
kinetic T = 14.54797, Coulomb W = -29.11437
mass-velocity -M = -0.012599, Darwin D = 0.010258
compressed by 1: Pauli energy = -14.569 hartree
compressed by 10: Pauli energy = 1047.921 hartree
compressed by 30: Pauli energy = 2291.496 hartree
compressed by 100: Pauli energy = -1107077.366 hartree
done: every assertion held
```
